# Why Random Force Errors Tend to Lower Simulated Crystal Conductivity: a program that tests the result

```python
"""Result under test: a weak random error force f on a crystal mode adds the
energy decay rate G_err = S(w)/(2 kT), where S is the spectrum of f per unit
mass. Rates add for uncorrelated errors, so the conductivity falls.
Symbols: w angular frequency, G energy decay rate, k wave number, kT thermal
energy, sigma rms force error per Cartesian component without its part linear
in the displacements, tau error memory time.
The Hamiltonian test uses kT = w = 1; the crystal uses eV, angstrom, ps, K."""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(2024)

# ---------- one mode coupled to many others by random cubic terms ----------
# H = (P^2+Q^2)/2 + sum (p^2+y^2)/2 - Q y.g.y, where y = (frequency * position)
n_bath, n_traj, dt, stride, t_end = 48, 3000, 0.125, 8, 45
bath_w = 0.2 + 1.6 * (np.arange(n_bath) + rng.random(n_bath)) / n_bath


def random_coupling(force_variance):
    a = np.triu(rng.normal(size=(n_bath, n_bath)), 1)
    a = a + a.T
    return a * np.sqrt(force_variance / (2 * np.sum(a**2)))


true_g = random_coupling(0.030)
error_g = random_coupling(0.015)
start_mode = rng.normal(size=(2, n_traj))
start_bath = rng.normal(size=(2, n_traj, n_bath))


def predicted_exponent(g):
    """Double time integral of C(s) cos(s), from the uncoupled bath."""
    s = np.linspace(0, t_end, 20 * t_end + 1)
    c = np.cos(np.outer(s, bath_w))
    corr = 2 * np.sum((c @ g**2) * c, axis=1)
    once = cumulative_trapezoid(corr * np.cos(s), s, initial=0)
    return cumulative_trapezoid(once, s, initial=0)[::20]


def simulate(g, reaction=True):
    """Velocity Verlet; returns mode energy at integer times."""
    q, p = start_mode.copy()
    y, pb = start_bath.copy()

    def forces():
        gy = y @ g
        on_mode = -q + np.sum(gy * y, axis=1)
        if reaction:
            return on_mode, bath_w * (2 * q[:, None] * gy - y)
        return on_mode, -bath_w * y

    fq, fb = forces()
    energy = [(p**2 + q**2) / 2]
    for step in range(1, t_end * stride + 1):
        p += 0.5 * dt * fq
        pb += 0.5 * dt * fb
        q += dt * p
        y += dt * bath_w * pb
        fq, fb = forces()
        p += 0.5 * dt * fq
        pb += 0.5 * dt * fb
        if step % stride == 0:
            energy.append((p**2 + q**2) / 2)
    return np.array(energy)


lags = np.arange(4, 37, 4)


def measured_exponent(energy, g):
    """Fit one scale factor of the predicted decay; value at lag 36."""
    loss = np.array([np.mean((energy[n:] - energy[:-n])**2) / 2 for n in lags])
    expo = predicted_exponent(g)
    fit = minimize_scalar(
        lambda z: np.sum((loss - 1 + np.exp(-z * expo[lags]))**2),
        bounds=(0.2, 3), method="bounded")
    return fit.x * expo[36], expo[36]


cases = {"true force only": true_g,
         "true + random error": true_g + error_g,
         "true - random error": true_g - error_g,
         "true force weakened 30%": 0.7 * true_g}
decay, mean_energy = {}, {}
for name, g in cases.items():
    traj = simulate(g)
    decay[name] = measured_exponent(traj, g)
    mean_energy[name] = traj[30:].mean()
    # sampling noise and higher orders in the coupling: several per cent each
    assert abs(decay[name][0] / decay[name][1] - 1) < 0.20, name
    assert abs(mean_energy[name] - 1) < 0.12, name
base = decay["true force only"][0]
pair_mean = (decay["true + random error"][0]
             + decay["true - random error"][0]) / 2
added = pair_mean - base
added_pred = predicted_exponent(error_g)[36]
# a difference of two sampled exponents has a larger relative error
assert abs(added / added_pred - 1) < 0.40
assert decay["true force weakened 30%"][0] < base
driven = simulate(true_g + error_g, reaction=False)
heating = driven[-1].mean() - driven[0].mean()
heating_pred = predicted_exponent(true_g + error_g)[-1]
assert abs(heating / heating_pred - 1) < 0.20

# ---------- convexity: mean of 1/G over N independent channel errors ----------
r_added = 0.05
channel_mean = {}
for n_ch in (3, 40):
    shift = rng.normal(size=(100000, n_ch)) * np.sqrt(r_added / n_ch)
    a = np.ones(n_ch) / np.sqrt(n_ch)
    inv = [1 / np.sum((a + sgn * shift)**2, axis=1) for sgn in (1, -1)]
    channel_mean[n_ch] = np.mean(inv)
    # the law is first order in r; the next order is about r squared
    assert abs(channel_mean[n_ch] - 1 + r_added * (1 - 4 / n_ch)) < 0.004

# ---------- silicon-like crystal, rough typical inputs ----------
temp, lattice, speed, kappa0 = 300.0, 5.43, 60.0, 150.0   # K, A, A/ps, W/m/K
mass_u, sigma, tau, freq = 28.085, 0.010, 0.020, 4.0      # u, eV/A, ps, THz
kb = const.k / const.e
kt = kb * temp
mass = mass_u * const.atomic_mass * 1e4 / const.e         # eV ps^2/A^2
to_si = const.e / (1e-10 * 1e-12)                         # eV/(K A ps) to W/m/K
bond = np.sqrt(3) * lattice / 4
k_max = (6 * np.pi**2 * 4 / lattice**3)**(1 / 3)
w_max = speed * k_max
b_true = kb * to_si * k_max / (2 * np.pi**2 * kappa0)     # ps, G0 = b_true w^2


def error_rate(k, w, sig, conserving, memory=tau):
    share = 1 - np.sinc(k * bond / np.pi) if conserving else 1.0
    return share * sig**2 * memory / (mass * kt * (1 + (w * memory)**2))


nodes, weights = np.polynomial.legendre.leggauss(400)
k_nodes = k_max * (nodes + 1) / 2
k_weights = k_max * weights / 2


def conductivity(sig, conserving, memory=tau, quantum=False, dispersion=False):
    """Mode integral; true rate scaled to give kappa0 at zero error."""
    w, vg = speed * k_nodes, speed * np.ones_like(k_nodes)
    if dispersion:
        phase = np.pi * k_nodes / (2 * k_max)
        w, vg = w_max * 2 / np.pi * np.sin(phase), speed * np.cos(phase)
    heat = np.ones_like(w)
    if quantum:
        u = const.hbar / const.e * 1e12 * w / kt
        heat = (u / 2 / np.sinh(u / 2))**2
    top = kb * to_si / (2 * np.pi**2) * k_weights * k_nodes**2 * vg**2 * heat
    b = np.sum(top / w**2) / kappa0
    return np.sum(top / (b * w**2 + error_rate(k_nodes, w, sig, conserving,
                                               memory)))


def loss_percent(*args, **kw):
    return 100 * (1 - conductivity(*args, **kw) / kappa0)


# memory integral of the error force at the example frequency
w_mode = 2 * np.pi * freq
k_mode = w_mode / speed
integral = quad(lambda t: np.exp(-t / tau) * np.cos(w_mode * t), 0, 40 * tau,
                limit=400)[0]
rate_ind = error_rate(k_mode, w_mode, sigma, False)
assert abs(sigma**2 * integral / (mass * kt) / rate_ind - 1) < 1e-6
rate_con = error_rate(k_mode, w_mode, sigma, True)
rate_true = b_true * w_mode**2

# lifetime integral of a damped noisy mode from its exact linear dynamics
gam = rate_true + rate_ind
drift = np.array([[0, w_mode], [-w_mode, -gam]])
life_exact = np.trace(solve_continuous_lyapunov(drift.T, -np.eye(2))) / 2
assert abs(life_exact / (1 / gam + gam / (4 * w_mode**2)) - 1) < 1e-8

# random bond forces obeying action and reaction on a periodic diamond lattice
cells = 6
size = 4 * cells
corner = 4 * np.stack(np.meshgrid(*[np.arange(cells)] * 3, indexing="ij"),
                      -1).reshape(-1, 3)
basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
site_a = (corner[:, None] + basis).reshape(-1, 3)
site_b = (site_a + 1) % size
index_b = np.full((size,) * 3, -1)
index_b[tuple(site_b.T)] = np.arange(len(site_b))
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
partner = [index_b[tuple(((site_a + d) % size).T)] for d in bonds]
assert min(p.min() for p in partner) >= 0
waves = np.exp(2j * np.pi * np.vstack([site_a, site_b]) / size)
mode_power = atom_power = 0.0
for _ in range(300):
    f_a, f_b = np.zeros((2, len(site_a), 3))
    for p in partner:
        f = rng.normal(size=(len(site_a), 3))
        f_a += f
        f_b[p] -= f
    force = np.vstack([f_a, f_b])
    mode_power += np.mean(np.abs(waves.T @ force)**2) / len(force)
    atom_power += np.mean(force**2)
share_lattice = mode_power / atom_power
k_box = 2 * np.pi / (cells * lattice)
share_formula = 1 - np.sinc(k_box * bond / np.pi)
assert abs(share_lattice / share_formula - 1) < 0.10   # sampling about 2%

# explicit sum over box modes against the arctangent law, white atomic noise
white = sigma**2 * tau / (mass * kt)
x_ratio = np.sqrt(white / b_true) / w_max
kappa_law = kappa0 * (1 - x_ratio * np.arctan(1 / x_ratio))
h = k_max / 40
axis = h * (np.arange(-41, 41) + 0.5)
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij")
k2 = kx**2 + ky**2 + kz**2
inside = k2 < k_max**2
vx2 = speed**2 * kx[inside]**2 / k2[inside]
mode_sum = np.sum(vx2 / (b_true * speed**2 * k2[inside] + white))
kappa_sum = 3 * kb * to_si * (h / (2 * np.pi))**3 * mode_sum
assert abs(kappa_sum / kappa_law - 1) < 0.02           # rough sphere surface

# growth of the loss when a small force error is doubled
double_ind = loss_percent(0.001, False) / loss_percent(0.0005, False)
double_con = loss_percent(0.001, True) / loss_percent(0.0005, True)
assert abs(double_ind - 2) < 0.1 and abs(double_con - 4) < 0.1

# ---------- output ----------
print("HAMILTONIAN TEST (kT = w = 1), decay exponent at lag 36")
for name, (got, want) in decay.items():
    print(f"{name}: simulated {got:.3f}, predicted {want:.3f}, "
          f"mean energy {mean_energy[name]:.3f}")
print(f"added by error, mean of both signs: {added:.3f}, pred. {added_pred:.3f}")
print(f"heating without reaction, time {t_end}: {heating:.3f} kT, "
      f"predicted {heating_pred:.3f} kT")
for n_ch, val in channel_mean.items():
    print(f"mean G0/G, {n_ch} independent channel errors, added rate {r_added}: {val:.4f}")
print("SILICON-LIKE CRYSTAL, inputs")
print(f"temperature {temp:.0f} K, kT {kt:.5f} eV, mass {mass_u} u")
print(f"lattice constant {lattice} A, bond {bond:.3f} A")
print(f"sound speed {speed:.0f} A/ps, reference kappa {kappa0:.0f} W/(m K)")
print(f"force error {sigma:.3f} eV/A, memory {tau:.3f} ps")
print(f"largest wave number {k_max:.3f} 1/A, w_D {w_max:.1f} rad/ps")
print(f"true-rate coefficient B {b_true:.3e} ps")
thermal = np.sqrt(mass * kt * 0.6) * w_max
print(f"rms Debye thermal force per component {thermal:.3f} eV/A, error/thermal {sigma/thermal:.4f}")
print(f"NOISY MODE at {freq} THz, wave number {k_mode:.3f} 1/A")
print(f"true rate {rate_true:.5f} 1/ps, lifetime {1/rate_true:.1f} ps")
print(f"error rate, independent atoms {rate_ind:.5f} 1/ps")
print(f"error rate, action-reaction {rate_con:.5f} 1/ps")
print(f"lifetime, independent atoms {1/gam:.1f} ps")
print(f"lifetime, action-reaction {1/(rate_true+rate_con):.1f} ps")
print(f"heating if no reaction, independent atoms {rate_ind*temp:.2f} K/ps")
print("CONDUCTIVITY")
for s in (0.005, 0.010, 0.020):
    print(f"error {s:.3f} eV/A: independent {conductivity(s, False):.1f}, "
          f"action-reaction {conductivity(s, True):.1f} W/(m K)")
print(f"loss at {sigma:.3f} eV/A: independent {loss_percent(sigma, False):.1f} %, "
      f"action-reaction {loss_percent(sigma, True):.1f} %")
print(f"white independent noise: x {x_ratio:.3f}, law {kappa_law:.1f}, "
      f"mode sum {kappa_sum:.1f} W/(m K)")
print(f"loss factor on doubling a small error, infinite crystal: independent {double_ind:.3f}, "
      f"action-reaction {double_con:.3f}")
print(f"long-wave noise share: lattice {share_lattice:.4f}, "
      f"formula {share_formula:.4f}")
print("NEGLECTED EFFECTS, loss with action-reaction errors")
print(f"quantum heat capacity: {loss_percent(sigma, True, quantum=True):.1f} %")
print(f"bent dispersion: {loss_percent(sigma, True, dispersion=True):.1f} %")
for m in (0.010, 0.040):
    print(f"memory {m:.3f} ps: {loss_percent(sigma, True, memory=m):.1f} %")
box = 100.0
print(f"kappa share below lowest wave of {box:.0f} A box: "
      f"{100*2*np.pi/box/k_max:.1f} %")
shift_bound = sigma**2 / (2 * mass * kt * w_mode**2)
print(f"relative frequency shift from error memory alone, upper size: {shift_bound:.5f}")
print("tests ok")
```

Printed output:

```
HAMILTONIAN TEST (kT = w = 1), decay exponent at lag 36
true force only: simulated 0.587, predicted 0.595, mean energy 1.013
true + random error: simulated 0.856, predicted 0.818, mean energy 1.038
true - random error: simulated 0.902, predicted 0.907, mean energy 1.013
true force weakened 30%: simulated 0.286, predicted 0.291, mean energy 0.994
added by error, mean of both signs: 0.292, pred. 0.267
heating without reaction, time 45: 1.050 kT, predicted 1.003 kT
mean G0/G, 3 independent channel errors, added rate 0.05: 1.0176
mean G0/G, 40 independent channel errors, added rate 0.05: 0.9568
SILICON-LIKE CRYSTAL, inputs
temperature 300 K, kT 0.02585 eV, mass 28.085 u
lattice constant 5.43 A, bond 2.351 A
sound speed 60 A/ps, reference kappa 150 W/(m K)
force error 0.010 eV/A, memory 0.020 ps
largest wave number 1.139 1/A, w_D 68.4 rad/ps
true-rate coefficient B 5.313e-05 ps
rms Debye thermal force per component 0.459 eV/A, error/thermal 0.0218
NOISY MODE at 4.0 THz, wave number 0.419 1/A
true rate 0.03356 1/ps, lifetime 29.8 ps
error rate, independent atoms 0.02122 1/ps
error rate, action-reaction 0.00327 1/ps
lifetime, independent atoms 18.3 ps
lifetime, action-reaction 27.2 ps
heating if no reaction, independent atoms 6.37 K/ps
CONDUCTIVITY
error 0.005 eV/A: independent 118.5, action-reaction 147.0 W/(m K)
error 0.010 eV/A: independent 96.2, action-reaction 138.9 W/(m K)
error 0.020 eV/A: independent 65.9, action-reaction 114.4 W/(m K)
loss at 0.010 eV/A: independent 35.9 %, action-reaction 7.4 %
white independent noise: x 0.327, law 88.4, mode sum 88.4 W/(m K)
loss factor on doubling a small error, infinite crystal: independent 1.956, action-reaction 3.997
long-wave noise share: lattice 0.0349, formula 0.0339
NEGLECTED EFFECTS, loss with action-reaction errors
quantum heat capacity: 8.2 %
bent dispersion: 17.0 %
memory 0.010 ps: 4.8 %
memory 0.040 ps: 9.3 %
kappa share below lowest wave of 100 A box: 5.5 %
relative frequency shift from error memory alone, upper size: 0.00105
tests ok
```
